# Simulating delayed Mott switching on a two-state resistor network: a program that tests the result

```python
# RESULT UNDER TEST: a network of insulating/metallic cells whose upward
# barrier is lowered by the local voltage switches by a delayed avalanche that
# leaves a metallic path between the electrodes. The mean-field insulating
# state vanishes at v_c = W(K/e), W being the Lambert function.
# Symbols: v = e*(film voltage)/(rows*kT); K = exp((E_I-E_M)/kT);
# E_I, E_M = barriers insulator->metal and metal->insulator;
# r = R_metal/R_insulator; conductances in 1/R_insulator; time in 1/k_down.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# ---------- chosen model parameters ----------
temperature = 80.0            # K
barrier_up = 0.150            # eV
barrier_down = 0.100          # eV
attempt = 1.0e12              # 1/s
cell = 40e-9                  # m, edge of a cubic cell
rows = cols = 16
r = 0.01
load = 0.10                   # load resistance / R_insulator
resistivity = 0.10            # ohm m, insulating cell
window = 100.0                # observation window, in 1/k_down

kT = const.k * temperature / const.e          # eV
EI, EM = barrier_up / kT, barrier_down / kT
K = np.exp(EI - EM)
tau = np.exp(EM) / attempt                    # s
R_ins = resistivity / cell                    # ohm
v_c = lambertw(K / np.e).real


def solve_network(metal, ratio=r):
    """Drops along and across the bias, and conductance, at unit film voltage."""
    n, m = metal.shape
    g = np.where(metal, 1 / ratio, 1.0)
    gv = 2 * g[:-1] * g[1:] / (g[:-1] + g[1:])
    gh = 2 * g[:, :-1] * g[:, 1:] / (g[:, :-1] + g[:, 1:])
    diag = np.zeros((n, m))
    diag[0] += 2 * g[0]
    diag[-1] += 2 * g[-1]
    diag[:-1] += gv
    diag[1:] += gv
    diag[:, :-1] += gh
    diag[:, 1:] += gh
    band = np.zeros((m + 1, n * m))
    band[0] = diag.ravel()
    if m > 1:
        band[1].reshape(n, m)[:, :-1] = -gh
    band[m, :-m] -= gv.ravel()
    rhs = np.zeros(n * m)
    rhs[:m] = 2 * g[0]
    phi = solveh_banded(band, rhs, lower=True, check_finite=False).reshape(n, m)
    jv = np.empty((n + 1, m))
    jv[0] = 2 * g[0] * (1 - phi[0])
    jv[1:-1] = gv * (phi[:-1] - phi[1:])
    jv[-1] = 2 * g[-1] * phi[-1]
    jh = np.zeros((n, m + 1))
    jh[:, 1:-1] = gh * (phi[:, :-1] - phi[:, 1:])
    along = (jv[:-1] + jv[1:]) / (2 * g)
    across = np.abs(jh[:, :-1] + jh[:, 1:]) / (2 * g)
    return along, across, jv[0].sum()


def upward_rate(drop):
    """Insulator-to-metal rate / k_down; drop in kT/e."""
    return np.exp(np.minimum(drop, EI) - EI + EM)


def spanning_labels(metal):
    if not metal.any(axis=1).all():
        return None, set()
    lab, _ = label(metal)
    return lab, (set(lab[0].tolist()) & set(lab[-1].tolist())) - {0}


def bridged(metal):
    return len(spanning_labels(metal)[1]) > 0


def simulate(v, shape, rng, t_max, load_r, start=None, feedback=True, stop=True):
    """Continuous-time Monte Carlo; returns bridge time, state, history.
    History columns: start time, duration, metallic cells, conductance, bridge."""
    n, m = shape
    metal = np.zeros(shape, bool) if start is None else start.copy()
    source = n * v * (1 + load_r * m / n)
    t, history = 0.0, []
    while True:
        if feedback:
            along, across, G = solve_network(metal)
            drop = source / (1 + load_r * G) * np.maximum(np.abs(along), across)
        else:
            drop, G = np.full(shape, v), m / n
        total = np.cumsum(np.where(metal, 1.0, upward_rate(drop)).ravel())
        wait = rng.exponential() / total[-1]
        finished = t + wait >= t_max
        if finished:
            wait = t_max - t
        history.append((t, wait, metal.sum(), G, (not stop) and bridged(metal)))
        t += wait
        if finished:
            return np.inf, metal, np.array(history, float)
        k = np.searchsorted(total, rng.random() * total[-1], side="right")
        i, j = divmod(int(k), m)
        metal[i, j] = not metal[i, j]
        if stop and metal[i, j] and bridged(metal):
            return t, metal, np.array(history, float)


# ---------- network solver against an explicit half-resistor graph ----------
def graph_drops(metal):
    n, m = metal.shape
    nv, nh = (n + 1) * m, n * (m + 1)
    A = np.zeros((nv + nh + n * m,) * 2)
    for i in range(n):
        for j in range(m):
            c = nv + nh + i * m + j
            faces = (i * m + j, (i + 1) * m + j,
                     nv + i * (m + 1) + j, nv + i * (m + 1) + j + 1)
            half = 2 / r if metal[i, j] else 2.0
            for f in faces:
                A[c, c] += half
                A[f, f] += half
                A[c, f] -= half
                A[f, c] -= half
    potential = np.zeros(len(A))
    potential[:m] = 1.0
    fixed = np.r_[0:m, n * m:nv]
    free = np.setdiff1d(np.arange(len(A)), fixed)
    potential[free] = np.linalg.solve(A[np.ix_(free, free)],
                                      -A[np.ix_(free, fixed)] @ potential[fixed])
    pv = potential[:nv].reshape(n + 1, m)
    ph = potential[nv:nv + nh].reshape(n, m + 1)
    return pv[:-1] - pv[1:], np.abs(ph[:, :-1] - ph[:, 1:]), (A @ potential)[:m].sum()


rng = np.random.default_rng(12345)
sample = rng.random((5, 6)) < 0.35
for fast, slow in zip(solve_network(sample), graph_drops(sample)):
    assert np.allclose(fast, slow, atol=1e-10)

# ---------- one metallic cell in a large insulating lattice ----------
R1, R2, R3 = 0.5, 2 - 4 / np.pi, 17 / 2 - 24 / np.pi
R21 = -0.5 + 4 / np.pi
for n, closed in ((1, R1), (2, R2), (3, R3)):
    integral = quad(lambda k: (1 - np.cos(n * k))
                    / np.sqrt((1 - np.cos(k)) * (3 - np.cos(k))), 0, np.pi)[0] / np.pi
    assert abs(integral - closed) < 1e-6
bond = 2 / (1 + r)
u_near = 1 / (1 + (bond - 1) * R2 / 2)
extra = (bond - 1) * u_near
end_gain = (bond * u_near + 2 + extra * (R1 - R3) / 2 - u_near) / 2
side_gain = 1 + extra * (R1 - R21) / 2
big, mid = 61, 30
seed_cell = np.zeros((big, big), bool)
seed_cell[mid, mid] = True
drops = solve_network(seed_cell)[0] * big
assert abs(drops[mid - 1, mid] - end_gain) < 4e-3
assert abs(drops[mid, mid + 1] - side_gain) < 4e-3
needle = seed_cell.copy()
needle[mid + 1, mid] = True
needle_gain = solve_network(needle)[0][mid - 1, mid] * big
at_electrode = np.zeros((big, big), bool)
at_electrode[0, mid] = True
electrode_gain = solve_network(at_electrode)[0][1, mid] * big
assert abs(needle_gain - electrode_gain) < 1e-2
assert electrode_gain > end_gain > 1 > side_gain


# ---------- mean-field threshold and bottleneck ----------
def lowest_net_rate(v, ratio):
    f = lambda x: (1 - x) * np.exp(v / (1 - x + ratio * x)) / K - x
    return minimize_scalar(f, bounds=(1e-6, 0.6), method="bounded",
                           options={"xatol": 1e-10}).fun


v_numeric = brentq(lowest_net_rate, 2, 8, args=(0.0,))
v_finite_r = brentq(lowest_net_rate, 2, 8, args=(r,))
assert abs(v_numeric - v_c) < 1e-6
excess = 1e-5
x_star = 1 / (1 + v_c)
net = lambda x: (1 - x) * np.exp((v_c + excess) / (1 - x)) / K - x
passage = quad(lambda x: 1 / net(x), 0, 0.8, limit=400,
               points=[x_star - 0.01, x_star, x_star + 0.01])[0]
bottleneck = np.pi * np.sqrt(2 / excess) * (v_c / (1 + v_c)) ** 1.5
assert abs(passage / bottleneck - 1) < 0.01

# ---------- Monte Carlo against the exact passage time of one column ----------
length, v_col = 6, 4.5
h, exact_time = 0.0, 0.0
for m in range(length):
    b = (length - m) * upward_rate(length * v_col / (length - m + r * m))
    h = (1 + m * h) / b
    exact_time += h
times = np.array([simulate(v_col, (length, 1), rng, 1e6, 0.0)[0] for _ in range(600)])
column_error = times.std(ddof=1) / np.sqrt(len(times))
assert abs(times.mean() - exact_time) < 4 * column_error

# ---------- network upward rate is not below the mean-field rate ----------
rate_ratio = []
for count in (13, 26, 51):
    for _ in range(10):
        metal = rng.permutation(np.arange(rows * cols) < count).reshape(rows, cols)
        along, across, _ = solve_network(metal)
        drop = rows * v_c * np.maximum(np.abs(along), across)
        x = count / (rows * cols)
        mean_field = (rows * cols - count) * upward_rate(v_c / (1 - x))
        rate_ratio.append(upward_rate(drop)[~metal].sum() / mean_field)
assert min(rate_ratio) > 1

# ---------- switching against bias ----------
scales = (0.5, 0.6, 0.7, 0.8, 0.9, 1.0)
batches = {s: [simulate(s * v_c, (rows, cols), rng, window, load)
               for _ in range(11)] for s in scales}
fired = {s: sum(np.isfinite(q[0]) for q in batches[s]) for s in scales}
median = {s: np.median([q[0] for q in batches[s]]) for s in scales}
assert fired[0.5] == 0 and fired[0.9] == 11 and fired[1.0] == 11
assert median[1.0] < median[0.8] < np.inf


def avalanche_time(result):
    t_end, _, hist = result
    last = np.flatnonzero(hist[:, 3] < 1.5 * cols / rows)[-1]
    return t_end - (hist[last, 0] + hist[last, 1])


ratios = [avalanche_time(q) / q[0] for q in batches[0.8] if np.isfinite(q[0])]
assert np.median(ratios) < 0.2

# ---------- the run with median delay at 0.8 v_c ----------
chosen = sorted(batches[0.8], key=lambda q: q[0])[5]
delay, metal, hist = chosen
avalanche = avalanche_time(chosen)
lab, spanning = spanning_labels(metal)
path = np.isin(lab, list(spanning))
along, _, G_bridge = solve_network(metal)
flow = along * np.where(metal, 1 / r, 1.0)
path_share = flow[path].sum() / flow.sum()
assert path_share > 0.6 and path.mean() < 0.35
shuffled = sum(bridged(rng.permutation(metal.ravel()).reshape(rows, cols))
               for _ in range(300))
assert shuffled == 0

# ---------- controls: frozen drops, load removed, bias removed ----------
frozen_time, _, frozen = simulate(v_c, (rows, cols), rng, window, load, feedback=False)
frozen_x = (frozen[:, 1] @ frozen[:, 2]) / frozen[:, 1].sum() / (rows * cols)
frozen_theory = 1 / (1 + K * np.exp(-v_c))
assert np.isinf(frozen_time) and abs(frozen_x - frozen_theory) < 0.01


def late_average(hist, column):
    part = hist[hist[:, 0] > 15]
    return (part[:, 1] @ part[:, column]) / part[:, 1].sum()


v_run = 0.8 * v_c
_, held, hold = simulate(v_run, (rows, cols), rng, 25, load, start=metal, stop=False)
_, _, free = simulate(v_run, (rows, cols), rng, 25, 0.0, start=metal, stop=False)
held_fraction = (hold[:, 1] @ hold[:, 4]) / hold[:, 1].sum()
assert held_fraction > 0.95
x_load = late_average(hold, 2) / (rows * cols)
x_free = late_average(free, 2) / (rows * cols)
assert x_free > 1.2 * x_load
_, _, off = simulate(0.0, (rows, cols), rng, 8, load, start=metal, stop=False)
assert (off[:, 4] == 0).any() and off[-1, 4] == 0
break_time = off[np.argmax(off[:, 4] == 0), 0]

# ---------- device quantities and neglected effects ----------
to_field = kT / cell / 1e5                       # reduced drop -> kV/cm
V_source = rows * v_run * kT * (1 + load * cols / rows)
G_on = late_average(hold, 3)
current = lambda G: V_source / R_ins * G / (1 + load * G)
V_on = V_source / (1 + load * G_on)
power = V_on * current(G_on)
kappa, gap, xi, hop, eps_r = 1.0, 0.20, 1e-9, 1e-9, 10.0    # rough inputs
heating = power / (2 * np.pi * kappa * rows * cell) * np.log(2 * rows)


def threshold_volts(T):
    e = const.k * T / const.e
    return e * lambertw(np.exp((barrier_up - barrier_down) / e - 1)).real


slope = (threshold_volts(temperature + 0.5) - threshold_volts(temperature - 0.5)) \
    / threshold_volts(temperature) * 100
F_mean = v_run * kT / cell
F_gap = V_source / cell                          # upper bound: all voltage on one cell
zener = lambda F: np.pi * gap / (4 * xi * F)
nonohmic = lambda F: np.sinh(hop * F / (2 * kT)) / (hop * F / (2 * kT))
dielectric = resistivity * eps_r * const.epsilon_0
stray = avalanche * tau / (load * R_ins)

print(f"T {temperature:.0f} K, kT {kT*1e3:.3f} meV, cell {cell*1e9:.0f} nm, film {rows}x{cols}")
print(f"barriers up/down {barrier_up*1e3:.0f}/{barrier_down*1e3:.0f} meV, attempt {attempt:.0e} 1/s")
print(f"R_I {R_ins/1e6:.2f} Mohm, R_M {r*R_ins/1e3:.0f} kohm, load {load*R_ins/1e3:.0f} kohm")
print(f"K {K:.1f}, relaxation time 1/k_down {tau*1e6:.3f} us")
print(f"single metal cell: end gain {end_gain:.4f}, side gain {side_gain:.4f}")
print(f"  same from 61x61 lattice: {drops[mid-1, mid]:.4f}, {drops[mid, mid+1]:.4f}")
print(f"gain at tip: electrode cell {electrode_gain:.4f}, two-cell needle {needle_gain:.4f}")
print(f"v_c {v_c:.4f} (numerical {v_numeric:.4f}; with r=0.01 {v_finite_r:.4f})")
print(f"x* {x_star:.4f}, v_c as cell drop {v_c*kT*1e3:.2f} mV, field {v_c*to_field:.2f} kV/cm")
print(f"bottleneck at v-v_c=1e-5: integral {passage:.1f}, formula {bottleneck:.1f} (1/k_down)")
print(f"6-cell column, v=4.5: exact {exact_time:.3f}, simulated {times.mean():.3f}"
      f" +- {column_error:.3f} (1/k_down)")
for name, part in (("5", rate_ratio[:10]), ("10", rate_ratio[10:20]), ("20", rate_ratio[20:])):
    print(f"network/mean-field upward rate, {name}% metal: mean {np.mean(part):.2f}, min {min(part):.2f}")
print(f"window {window*tau*1e6:.0f} us, 11 runs per bias")
for s in scales:
    text = f"{median[s]*tau*1e6:.2f} us" if np.isfinite(median[s]) else "beyond window"
    print(f"  {s:.1f} v_c, {s*v_c*to_field:.2f} kV/cm: fired {fired[s]}, median delay {text}")
print(f"median avalanche/delay at 0.8 v_c: {np.median(ratios):.5f}")
print(f"median run: source {V_source:.4f} V, initial film {rows*v_run*kT:.4f} V")
print(f"  delay {delay*tau*1e6:.3f} us, avalanche {avalanche*tau*1e9:.3f} ns")
print(f"  last wait before bridge {hist[-1,1]*tau*1e12:.3f} ps")
print(f"  at bridge: metal fraction {metal.mean():.4f}, path fraction {path.mean():.4f}")
print(f"  current share of path {path_share:.4f}; shuffled bridges {shuffled} of 300")
print(f"  current: start {current(cols/rows)*1e9:.1f} nA, bridge {current(G_bridge)*1e9:.1f} nA,"
      f" held {current(G_on)*1e9:.1f} nA")
print(f"  held film voltage {V_on:.4f} V, bridged time fraction {held_fraction:.6f}")
print(f"late metal fraction: with load {x_load:.4f}, without load {x_free:.4f}")
print(f"path breaks {break_time*tau*1e6:.4f} us after bias removal")
print(f"frozen drops at v_c: no bridge, metal fraction {frozen_x:.4f}, theory {frozen_theory:.4f}")
print(f"rough inputs: kappa {kappa:.0f} W/(m K), gap {gap:.2f} eV, xi = hop = {xi*1e9:.0f} nm, eps_r {eps_r:.0f}")
print(f"on-state power {power*1e6:.4f} uW, heating {heating:.3f} K")
print(f"v_c field changes by {slope:.3f} % per K, so {slope*heating:.3f} % by heating")
print(f"field: mean {F_mean/1e5:.2f} kV/cm, last gap at most {F_gap/1e5:.1f} kV/cm")
print(f"tunnelling exponent: mean field {zener(F_mean):.1f}, last gap {zener(F_gap):.1f}")
print(f"non-ohmic factor: mean field {nonohmic(F_mean):.4f}, last gap {nonohmic(F_gap):.3f}")
print(f"dielectric time {dielectric*1e12:.2f} ps")
print(f"stray capacitance with load time equal to avalanche: {stray*1e15:.4f} fF")
print("every check passed")
```

Printed output:

```
T 80 K, kT 6.894 meV, cell 40 nm, film 16x16
barriers up/down 150/100 meV, attempt 1e+12 1/s
R_I 2.50 Mohm, R_M 25 kohm, load 250 kohm
K 1412.1, relaxation time 1/k_down 1.994 us
single metal cell: end gain 1.2962, side gain 0.9013
  same from 61x61 lattice: 1.2965, 0.9014
gain at tip: electrode cell 1.5267, two-cell needle 1.5277
v_c 4.7043 (numerical 4.7043; with r=0.01 4.7144)
x* 0.1753, v_c as cell drop 32.43 mV, field 8.11 kV/cm
bottleneck at v-v_c=1e-5: integral 1049.8, formula 1052.2 (1/k_down)
6-cell column, v=4.5: exact 12.597, simulated 11.855 +- 0.455 (1/k_down)
network/mean-field upward rate, 5% metal: mean 1.38, min 1.18
network/mean-field upward rate, 10% metal: mean 2.61, min 1.43
network/mean-field upward rate, 20% metal: mean 106.10, min 3.16
window 199 us, 11 runs per bias
  0.5 v_c, 4.05 kV/cm: fired 0, median delay beyond window
  0.6 v_c, 4.86 kV/cm: fired 0, median delay beyond window
  0.7 v_c, 5.68 kV/cm: fired 7, median delay 143.56 us
  0.8 v_c, 6.49 kV/cm: fired 11, median delay 12.99 us
  0.9 v_c, 7.30 kV/cm: fired 11, median delay 3.20 us
  1.0 v_c, 8.11 kV/cm: fired 11, median delay 0.95 us
median avalanche/delay at 0.8 v_c: 0.00028
median run: source 0.4566 V, initial film 0.4151 V
  delay 12.988 us, avalanche 12.375 ns
  last wait before bridge 1.093 ps
  at bridge: metal fraction 0.0977, path fraction 0.0781
  current share of path 0.8383; shuffled bridges 0 of 300
  current: start 166.0 nA, bridge 689.1 nA, held 755.2 nA
  held film voltage 0.2678 V, bridged time fraction 0.999992
late metal fraction: with load 0.0804, without load 0.4571
path breaks 0.0323 us after bias removal
frozen drops at v_c: no bridge, metal fraction 0.0740, theory 0.0725
rough inputs: kappa 1 W/(m K), gap 0.20 eV, xi = hop = 1 nm, eps_r 10
on-state power 0.2023 uW, heating 0.174 K
v_c field changes by -0.339 % per K, so -0.059 % by heating
field: mean 6.49 kV/cm, last gap at most 114.2 kV/cm
tunnelling exponent: mean field 242.2, last gap 13.8
non-ohmic factor: mean field 1.0004, last gap 1.118
dielectric time 8.85 ps
stray capacitance with load time equal to avalanche: 49.4987 fF
every check passed
```
